# The integrated relaxation time of a stretched exponential: a program that tests the result

```python
"""
Result under test: the stretched exponential phi(t) = exp(-(t/tau)**beta)
has the area  integral_0^inf phi dt = (tau/beta) * Gamma(1/beta),
which equals 2*tau when beta = 1/2.
tau  : time at which phi = 1/e (s);  beta : stretching exponent
area : integrated relaxation time (s), also the mean charge-release time
The example is the discharge of a poled polymer film after short-circuiting.
Quadratures are done directly in time, without the change of variable
that leads to the Gamma function.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.special import gamma

NODES, WEIGHTS = np.polynomial.legendre.leggauss(40)


def phi(t, tau, beta):
    return np.exp(-(t / tau) ** beta)


def integrate(func, start, end, scale):
    """Gauss-Legendre quadrature in t on panels of growing width."""
    edges = np.geomspace(max(start, 1e-12 * scale), end, 61)
    if start == 0:
        edges = np.concatenate(([0.0], edges))
    total = 0.0
    for a, b in zip(edges[:-1], edges[1:]):
        t = 0.5 * (b - a) * NODES + 0.5 * (a + b)
        total += 0.5 * (b - a) * np.dot(WEIGHTS, func(t))
    return total


def area_formula(tau, beta):
    return tau / beta * gamma(1 / beta)


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


FAR = 1e7  # upper limit in units of tau; phi is below 1e-50 there

# General formula against quadrature, for two time scales
for tau_test in (1e-3, 7.0):
    for beta_test in (0.3, 0.5, 0.8, 1.0):
        numeric = integrate(lambda t: phi(t, tau_test, beta_test),
                            0, FAR * tau_test, tau_test)
        assert close(numeric, area_formula(tau_test, beta_test), 1e-9)

# Example inputs (rough typical values), converted to SI
tau, beta = 1e-3, 0.5
delta_eps, eps_inf = 6.0, 3.0
temperature = 340.0
field_MVcm = 0.01
field = field_MVcm * 1e8
t_pole, t_record, t_dead = 0.1, 0.1, 1e-5
sigma_Scm = 1e-13
sigma = sigma_Scm * 100
activation_eV = 2.5
temp_error = 0.1
dipole_debye = 2.0
breakdown_MVcm = 1.0
t_micro = 1e-12


def decay(t):
    return phi(t, tau, beta)


area_numeric = integrate(decay, 0, FAR * tau, tau)
assert close(area_numeric, 2 * tau, 1e-9)


# Mean release time, with the current from a central difference of phi
def release_rate(t):
    h = 1e-4 * t
    return (decay(t - h) - decay(t + h)) / (2 * h)


mean_release = integrate(lambda t: t * release_rate(t), 0, FAR * tau, tau)
assert close(mean_release, 2 * tau, 1e-6)  # finite-difference error


# Formulas for beta = 1/2
def area_beyond(t):
    x = np.sqrt(t / tau)
    return 2 * tau * (1 + x) * np.exp(-x)


def record_loss(t_end):
    x = np.sqrt(t_end / tau)
    return (1 + x + x**2 / 2) * np.exp(-x)


for t_test in (t_dead, tau, 10 * tau, t_record):
    beyond = integrate(decay, t_test, FAR * tau, tau)
    assert close(beyond, area_beyond(t_test), 1e-9)
    recorded = integrate(lambda t: decay(t) - decay(t_test), 0, t_test, tau)
    assert abs(1 - recorded / (2 * tau) - record_loss(t_test)) < 1e-9
    poled = integrate(lambda t: decay(t) - decay(t + t_test),
                      0, FAR * tau, tau)
    assert abs(poled - (2 * tau - area_beyond(t_test))) < 1e-9 * tau

late_start = integrate(decay, t_dead, FAR * tau, tau) / decay(t_dead)
assert close(late_start, 2 * tau * (1 + np.sqrt(t_dead / tau)), 1e-9)

# Same finite record for a simple exponential, from the definition
t_short = 10 * tau
simple_area = integrate(
    lambda t: phi(t, tau, 1.0) - phi(t_short, tau, 1.0), 0, t_short, tau)
simple_loss = 1 - simple_area / tau

# Initial polarization and effects outside the model
p_initial = const.epsilon_0 * delta_eps * field
k_eV = const.k / const.e
tau_ratio_cold = np.exp(activation_eV / k_eV
                        * (1 / (temperature - temp_error) - 1 / temperature))
blocked_charge = sigma * field * t_pole
back_current = sigma * blocked_charge / (const.epsilon_0 * eps_inf)
back_area = integrate(lambda t: back_current * (t_record - t),
                      0, t_record, tau)
assert close(back_area, back_current * t_record**2 / 2, 1e-9)
back_share = back_area / (p_initial * 2 * tau)

mp.mp.dps = 40
dipole = dipole_debye * 1e-21 / const.c
energy_ratio = dipole * field / (const.k * temperature)
xm = mp.mpf(energy_ratio)
saturation = float(1 - 3 * (mp.coth(xm) - 1 / xm) / xm)
assert 0 < saturation < 1e-3
beta_low = 0.48
beta_shift = area_formula(tau, beta_low) / area_formula(tau, beta) - 1

print("INPUTS (rough typical values)")
print(f"tau = {tau*1e3:.3f} ms, beta = {beta:.2f}")
print(f"relaxation strength = {delta_eps:.1f} (dimensionless)")
print(f"high-frequency permittivity = {eps_inf:.1f} (relative)")
print(f"temperature = {temperature:.0f} K")
print(f"field = {field_MVcm:.3f} MV/cm")
print(f"poling time = {t_pole*1e3:.0f} ms")
print(f"recording time = {t_record*1e3:.0f} ms")
print(f"dead time = {t_dead*1e3:.3f} ms")
print(f"dc conductivity = {sigma_Scm:.1e} S/cm")
print(f"local activation energy = {activation_eV:.1f} eV")
print(f"dipole moment = {dipole_debye:.1f} D")
print("MAIN RESULT")
print(f"Gamma(1/beta) = {gamma(1/beta):.6f} (dimensionless)")
print(f"area from formula = {area_formula(tau, beta)*1e3:.6f} ms")
print(f"area from quadrature = {area_numeric*1e3:.6f} ms")
print(f"mean release time, numeric = {mean_release*1e3:.5f} ms")
print(f"initial polarization = {p_initial*100:.3e} uC/cm2")
for b in (1.0, 0.8, 0.5, 0.3):
    print(f"area/tau at beta {b:.1f} = {area_formula(1.0, b):.4f}")
print("WHERE THE AREA LIES (beta = 1/2)")
print(f"phi at t = tau: {decay(tau):.4f}")
print(f"area fraction beyond tau = {area_beyond(tau)/(2*tau):.4f}")
print("MEASUREMENT LIMITS")
print(f"short record length = {t_short*1e3:.0f} ms")
print(f"area missed, short record = {100*record_loss(t_short):.2f} %")
print(f"same for simple exponential = {100*simple_loss:.3f} %")
print(f"area missed, full record = {100*record_loss(t_record):.3f} %")
print(f"area missed by finite poling = "
      f"{100*area_beyond(t_pole)/(2*tau):.3f} %")
print(f"phi at the dead time = {decay(t_dead):.4f}")
print(f"apparent time from late start = {late_start*1e3:.4f} ms")
print(f"excess from late start = {100*(late_start/(2*tau)-1):.2f} %")
print(f"area change for beta = {beta_low:.2f}: {100*beta_shift:+.2f} %")
print("EFFECTS OUTSIDE THE MODEL")
print(f"temperature error = {temp_error:.1f} K (too cold)")
print(f"resulting change of area = {100*(tau_ratio_cold-1):+.2f} %")
print(f"conducted charge / initial polarization = "
      f"{100*blocked_charge/p_initial:.2f} %")
print(f"upper estimate of back-flow area = {100*back_share:.2f} %")
print(f"dipole energy / thermal energy = {energy_ratio:.2e}")
print(f"dipole saturation = {100*saturation:.1e} %")
print(f"rough breakdown field = {breakdown_MVcm:.1f} MV/cm")
print(f"field / breakdown field = {100*field_MVcm/breakdown_MVcm:.1f} %")
print(f"microscopic time = {t_micro*1e12:.0f} ps")
print(f"microscopic time / area = {t_micro/(2*tau):.1e}")
print("finished without a failed check")
```

Printed output:

```
INPUTS (rough typical values)
tau = 1.000 ms, beta = 0.50
relaxation strength = 6.0 (dimensionless)
high-frequency permittivity = 3.0 (relative)
temperature = 340 K
field = 0.010 MV/cm
poling time = 100 ms
recording time = 100 ms
dead time = 0.010 ms
dc conductivity = 1.0e-13 S/cm
local activation energy = 2.5 eV
dipole moment = 2.0 D
MAIN RESULT
Gamma(1/beta) = 1.000000 (dimensionless)
area from formula = 2.000000 ms
area from quadrature = 2.000000 ms
mean release time, numeric = 2.00000 ms
initial polarization = 5.313e-03 uC/cm2
area/tau at beta 1.0 = 1.0000
area/tau at beta 0.8 = 1.1330
area/tau at beta 0.5 = 2.0000
area/tau at beta 0.3 = 9.2605
WHERE THE AREA LIES (beta = 1/2)
phi at t = tau: 0.3679
area fraction beyond tau = 0.7358
MEASUREMENT LIMITS
short record length = 10 ms
area missed, short record = 38.78 %
same for simple exponential = 0.050 %
area missed, full record = 0.277 %
area missed by finite poling = 0.050 %
phi at the dead time = 0.9048
apparent time from late start = 2.2000 ms
excess from late start = 10.00 %
area change for beta = 0.48: +8.14 %
EFFECTS OUTSIDE THE MODEL
temperature error = 0.1 K (too cold)
resulting change of area = +2.54 %
conducted charge / initial polarization = 1.88 %
upper estimate of back-flow area = 1.77 %
dipole energy / thermal energy = 1.42e-03
dipole saturation = 1.3e-05 %
rough breakdown field = 1.0 MV/cm
field / breakdown field = 1.0 %
microscopic time = 1 ps
microscopic time / area = 5.0e-10
finished without a failed check
```
